# Why Diatomic Ions Amorphize More Efficiently at Low Fluence: a program that tests the result

```python
"""
Double-hit amorphization by separate atoms and by diatomic ions.

Result under test: if one hit never amorphizes, two hits always do, and
the damage of a first hit lasts until the second, then at equal velocity
and equal atomic fluence F, with
x = sigma*F the mean number of damage tracks covering a point,
  separate atoms: f = 1 - (1 + x) exp(-x)                      ~ x^2/2
  diatomic ions:  f = 1 - exp(-x(1 - p/2)) (1 + (1 - p) x)     ~ p x/2
sigma = pi R^2 : cross-section of the track of one atom (radius R)
p              : mean fraction of track area shared by the two partners
w              : lateral spread of one atom, per axis; L = sqrt(2) w
f              : fraction of the area that has become amorphous
Lengths are in nm and fluences in nm^-2 unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import i0e, i1e
from scipy.stats import poisson

rng = np.random.default_rng(12345)
PER_CM2 = 1e-14                      # one cm^-2 expressed in nm^-2


def f_atoms(x):
    return 1 - (1 + x) * np.exp(-x)


def f_molecules(x, p):
    return 1 - np.exp(-x * (1 - p / 2)) * (1 + (1 - p) * x)


def f_three_hits(x, p):
    """At least three hits needed; p = 0 describes separate atoms."""
    single, double = (1 - p) * x, p * x / 2
    return 1 - np.exp(-single - double) * (
        1 + single + single**2 / 2 + double)


def f_direct(x, p, eta):
    """A fraction eta of single hits amorphizes on its own."""
    single, double = (1 - p) * x, p * x / 2
    return 1 - np.exp(-single - double) * (1 + (1 - eta) * single)


def overlap_formula(radius, spread):
    q = radius**2 / (2 * spread**2)
    return 1 - i0e(q) - i1e(q)


def overlap_quadrature(radius, spread, offset=0.0):
    """Mean lens area / disc area; offset = initial lateral separation."""
    var = 2 * spread**2

    def integrand(s):
        lens = (2 * radius**2 * np.arccos(s / (2 * radius))
                - s / 2 * np.sqrt(4 * radius**2 - s**2))
        density = (s / var * np.exp(-(s - offset)**2 / (2 * var))
                   * i0e(s * offset / var))
        return lens * density
    return quad(integrand, 0, 2 * radius)[0] / (np.pi * radius**2)


def f_healing(x, p, time_over_lifetime):
    """Rate equations: pristine, pre-damaged (heals), amorphous."""
    k = time_over_lifetime
    any_hit = x * (1 - p / 2)
    rates = np.array([[-any_hit, k, 0],
                      [x * (1 - p), -any_hit - k, 0],
                      [x * p / 2, any_hit, 0]])
    return expm(rates)[2, 0]


# ---------------- example parameters (rough, round values) -------------
R, w, depth = 0.7, 0.5, 4.0
energy_eV = 10e3                     # per atom
fluence_cm2 = 1e13                   # atoms per cm^2
current_uA_cm2 = 0.1                 # N+ beam; the N2+ beam has half
bond = 0.11
density = 50.0                       # target atoms per nm^3
stopping = 140.0                     # nuclear energy loss, eV/nm
displacement_eV = 15.0
wafer_cm, heat_capacity = 0.05, 0.4  # cm, J/(cm^3 K)
sigma = np.pi * R**2
x_ex = sigma * fluence_cm2 * PER_CM2
p_ex = overlap_formula(R, w)

# ---------------- overlap fraction -------------------------------------
for spread in (0.1, 0.5, 2.0, 10.0):
    assert np.isclose(overlap_formula(R, spread),
                      overlap_quadrature(R, spread), rtol=1e-6)
far = overlap_quadrature(R, 10.0)
assert np.isclose(far, R**2 / (4 * 10.0**2), rtol=0.01)
assert overlap_quadrature(R, 0.005) > 0.99

# ---------------- low-fluence expansion --------------------------------
xs, ps = sp.symbols("x p", positive=True)
law = 1 - sp.exp(-xs * (1 - ps / 2)) * (1 + (1 - ps) * xs)
first = sp.diff(law, xs).subs(xs, 0)
second = sp.diff(law, xs, 2).subs(xs, 0) / 2
assert sp.simplify(first - ps / 2) == 0
assert sp.expand(second - (sp.Rational(1, 2) - ps + 3 * ps**2 / 8)) == 0

# ---------------- randomly thrown tracks -------------------------------
N_PROBES = 300000


def throw(fluence, paired, spread=w):
    """Hits counted at random probe points on a periodic plane."""
    n_mean = 250000
    side = np.sqrt(n_mean / fluence)
    if paired:
        centres = rng.random((rng.poisson(n_mean / 2), 2)) * side
        atoms = np.concatenate(
            [centres + spread * rng.standard_normal(centres.shape)
             for _ in range(2)])
    else:
        atoms = rng.random((rng.poisson(n_mean), 2)) * side
    tree = cKDTree(np.mod(atoms, side), boxsize=side)
    probes = rng.random((N_PROBES, 2)) * side
    hits = tree.query_ball_point(probes, R, return_length=True)
    return hits, side


def agrees(measured, expected, side):
    """Five standard errors: probe sampling plus finite plane."""
    variance = expected * (1 - expected) * (
        1 / N_PROBES + 2 * sigma / side**2)
    return abs(measured - expected) < 5 * np.sqrt(variance)


simulated = {}
for flu in (0.05, 0.1, 2.0):
    for paired in (False, True):
        hits, side = throw(flu, paired)
        x, p = sigma * flu, (p_ex if paired else 0.0)
        expected = f_molecules(x, p) if paired else f_atoms(x)
        simulated[flu, paired] = np.mean(hits >= 2)
        assert agrees(simulated[flu, paired], expected, side)
        assert agrees(np.mean(hits >= 3), f_three_hits(x, p), side)
        assert abs(np.mean(hits) / x - 1) < 0.04   # equal mean coverage
power_atoms, power_mol = [
    np.log2(simulated[0.1, k] / simulated[0.05, k]) for k in (False, True)]
assert 1.7 < power_atoms < 2.15 and 0.95 < power_mol < 1.3
assert simulated[0.1, True] > 1.5 * simulated[0.1, False]
assert simulated[2.0, True] < simulated[2.0, False]     # reversal
hits, side = throw(0.1, True, spread=50.0)  # partners far apart
f_far = np.mean(hits >= 2)
assert agrees(f_far, f_atoms(sigma * 0.1), side)

# ---------------- single crossover -------------------------------------
x_grid = np.linspace(0.01, 15, 3000)
crossings = []
for p in (0.001, 0.1, 0.3, 0.5, 0.7, 0.9, 1.0):
    gap = f_molecules(x_grid, p) - f_atoms(x_grid)
    assert gap[0] > 0 and np.sum(np.diff(np.sign(gap)) != 0) == 1
    crossings.append(brentq(
        lambda x: f_molecules(x, p) - f_atoms(x), 0.5, 5))
assert np.all(np.diff(crossings) > 0) and abs(crossings[0] - 1) < 0.01
x_cross = brentq(lambda x: f_molecules(x, p_ex) - f_atoms(x), 0.5, 5)

# ---------------- healing between hits ---------------------------------
assert np.isclose(f_healing(x_ex, 0, 0), f_atoms(x_ex), rtol=1e-8)
assert np.isclose(f_healing(x_ex, p_ex, 0), f_molecules(x_ex, p_ex),
                  rtol=1e-8)
for k in (0.5, 5.0, 50.0):
    x = 1e-3
    r = x / k
    short = r * x - r**2 * (1 - np.exp(-x / r))
    assert np.isclose(f_healing(x, 0, k), short, rtol=3e-3)
    assert np.isclose(f_healing(x, p_ex, k), p_ex * x / 2, rtol=5e-3)

# ---------------- one hit that suffices by fluctuation -----------------
# Idealized: displacements are independent (Poisson), and every double hit
# amorphizes. With the threshold that gives eta, two tracks succeed only
# about 47 % of the time, which lowers the gain to 1.8 and its low-fluence
# limit to 2.7. For 10 keV N in Si, displacements come in groups from rare
# violent recoils: eta is then near 0.08 and the gain close to 1.
displaced = 0.8 * stopping / (2 * displacement_eV)     # per nm of track
eta = poisson.sf(np.ceil(2 * displaced) - 1, displaced)
for p in (0.0, p_ex):
    n = 1000000
    single = rng.poisson((1 - p) * x_ex, n)
    double = rng.poisson(p * x_ex / 2, n)
    direct = rng.binomial(single, eta)
    sample = np.mean((single + 2 * double >= 2) | (direct > 0))
    f = f_direct(x_ex, p, eta)
    assert abs(sample - f) < 5 * np.sqrt(f / n)
gain_eta = f_direct(x_ex, p_ex, eta) / f_direct(x_ex, 0, eta)
gain_limit = 1 - p_ex + p_ex / (2 * eta)
tiny = 1e-5
assert np.isclose(f_direct(tiny, p_ex, eta) / f_direct(tiny, 0, eta),
                  gain_limit, rtol=1e-3)

# ---------------- times, separation of partners, heating ---------------
mass = 14 * const.atomic_mass
speed = np.sqrt(2 * energy_eV * const.e / mass)
partner_delay_fs = bond * 1e-9 / speed * 1e15
flux_cm2 = current_uA_cm2 * 1e-6 / const.e
implant_s = fluence_cm2 / flux_cm2
wait_s = 1 / (flux_cm2 * PER_CM2 * sigma)
coulomb_J = const.e**2 / (4 * np.pi * const.epsilon_0 * bond * 1e-9)
apart_speed = np.sqrt(4 * coulomb_J / mass)
offset_max = bond + apart_speed * depth / speed
p_bond = overlap_quadrature(R, w, bond)
p_coulomb = overlap_quadrature(R, w, offset_max)
assert p_coulomb < p_bond < p_ex
heating = (energy_eV * const.e * fluence_cm2
           / (wafer_cm * heat_capacity))

# ---------------- printed numbers --------------------------------------
f1, f2 = f_atoms(x_ex), f_molecules(x_ex, p_ex)
need1 = brentq(lambda x: f_atoms(x) - 0.01, 1e-6, 1)
need2 = brentq(lambda x: f_molecules(x, p_ex) - 0.01, 1e-6, 1)
to_cm2 = 1 / (sigma * PER_CM2)
print(f"energy: N+ {energy_eV/1e3:.0f} keV, N2+ {energy_eV/500:.0f} keV")
print(f"common speed: {speed:.3g} m/s")
print(f"track radius R {R} nm, lateral spread w {w} nm, depth {depth} nm")
print(f"track cross-section: {sigma:.3f} nm^2 = {sigma*1e-14:.3g} cm^2")
print(f"atomic fluence: {fluence_cm2:.1e} cm^-2, mean hits x {x_ex:.4f}")
dose = const.e * fluence_cm2 * 1e6
print(f"charge dose: N+ {dose:.2f}, N2+ {dose/2:.2f} uC/cm^2")
print(f"q = R^2/L^2: {R**2/(2*w**2):.3f}; overlap p: {p_ex:.4f}")
print(f"single events S {(1-p_ex)*x_ex:.4f}, double D {p_ex*x_ex/2:.5f}")
print(f"amorphous fraction, atoms: {f1:.5f} (x^2/2 = {x_ex**2/2:.5f})")
print(f"amorphous fraction, molecules: {f2:.5f}"
      f" (p x/2 = {p_ex*x_ex/2:.5f})")
print(f"coefficient of x^2, molecules: {0.5-p_ex+3*p_ex**2/8:.4f}")
print(f"gain f2/f1: {f2/f1:.2f}")
for flu in (1e12, 1e13, 1e14, 2e14):
    x = sigma * flu * PER_CM2
    a, m = f_atoms(x), f_molecules(x, p_ex)
    print(f"  at {flu:.0e} cm^-2: atoms {a:.3e}, molecules {m:.3e},"
          f" gain {m/a:.3f}")
print(f"fluence for 1 % amorphous: atoms {need1*to_cm2:.3g},"
      f" molecules {need2*to_cm2:.3g} cm^-2")
print(f"crossover: x {x_cross:.3f}, {x_cross*to_cm2:.3g} cm^-2,"
      f" f {f_atoms(x_cross):.3f}")
print(f"crossover x for p = 0.001: {crossings[0]:.3f},"
      f" for p = 1: {crossings[-1]:.3f}")
print(f"simulated power of fluence, 5e12 to 1e13 cm^-2:"
      f" atoms {power_atoms:.2f}, molecules {power_mol:.2f}")
print(f"simulated f at 1e13 cm^-2: atoms {simulated[0.1, False]:.5f},"
      f" molecules {simulated[0.1, True]:.5f}")
print(f"simulated f, partners far apart (w = 50 nm): {f_far:.5f}")
print(f"simulated f at 2e14 cm^-2: atoms {simulated[2.0, False]:.4f},"
      f" molecules {simulated[2.0, True]:.4f}")
for spread in (0.25, 0.5, 1.0, 10.0):
    print(f"  overlap p at w = {spread} nm:"
          f" {overlap_formula(R, spread):.5f}")
print(f"partner delay, bond {bond} nm along beam:"
      f" {partner_delay_fs:.2f} fs")
print(f"N+ current {current_uA_cm2} uA/cm^2: implant {implant_s:.1f} s,"
      f" mean wait per spot {wait_s:.0f} s")
for k in (1, 100):
    a, m = f_healing(x_ex, 0, k), f_healing(x_ex, p_ex, k)
    print(f"  healing lifetime {implant_s/k:.2f} s: atoms {a:.3e},"
          f" molecules {m:.3e}, gain {m/a:.1f}")
print(f"bond across beam: p {p_bond:.4f},"
      f" gain {f_molecules(x_ex, p_bond)/f1:.2f}")
print(f"unscreened Coulomb energy: {coulomb_J/const.e:.1f} eV,"
      f" separation at depth up to {offset_max:.2f} nm")
print(f"  then p {p_coulomb:.4f},"
      f" gain {f_molecules(x_ex, p_coulomb)/f1:.2f}")
print(f"rough target: {density:.0f} atoms/nm^3, nuclear loss"
      f" {stopping:.0f} eV/nm, displacement {displacement_eV:.0f} eV")
share = displaced / (density * sigma)
print(f"mean displaced atoms per nm of track: {displaced:.2f};"
      f" share, one hit {share:.3f}, two hits {2*share:.3f}")
print(f"chance eta that one hit does the work of two, if displacements were independent: {eta:.4f}")
print(f"  gain with this eta, if every double hit amorphized: {gain_eta:.2f}; low-fluence limit"
      f" {gain_limit:.2f}")
t1, t2 = f_three_hits(x_ex, 0), f_three_hits(x_ex, p_ex)
print(f"three hits needed: atoms {t1:.3e}, molecules {t2:.3e},"
      f" gain {t2/t1:.2f}")
print(f"wafer {wafer_cm} cm, {heat_capacity} J/(cm^3 K):"
      f" heating without cooling {heating:.2f} K")
print("every check passed")
```

Printed output:

```
energy: N+ 10 keV, N2+ 20 keV
common speed: 3.71e+05 m/s
track radius R 0.7 nm, lateral spread w 0.5 nm, depth 4.0 nm
track cross-section: 1.539 nm^2 = 1.54e-14 cm^2
atomic fluence: 1.0e+13 cm^-2, mean hits x 0.1539
charge dose: N+ 1.60, N2+ 0.80 uC/cm^2
q = R^2/L^2: 0.980; overlap p: 0.3221
single events S 0.1043, double D 0.02479
amorphous fraction, atoms: 0.01070 (x^2/2 = 0.01185)
amorphous fraction, molecules: 0.02945 (p x/2 = 0.02479)
coefficient of x^2, molecules: 0.2168
gain f2/f1: 2.75
  at 1e+12 cm^-2: atoms 1.173e-04, molecules 2.530e-03, gain 21.576
  at 1e+13 cm^-2: atoms 1.070e-02, molecules 2.945e-02, gain 2.752
  at 1e+14 cm^-2: atoms 4.553e-01, molecules 4.383e-01, gain 0.963
  at 2e+14 cm^-2: atoms 8.123e-01, molecules 7.668e-01, gain 0.944
fluence for 1 % amorphous: atoms 9.65e+12, molecules 3.75e+12 cm^-2
crossover: x 1.199, 7.79e+13 cm^-2, f 0.337
crossover x for p = 0.001: 1.001, for p = 1: 2.513
simulated power of fluence, 5e12 to 1e13 cm^-2: atoms 1.89, molecules 1.11
simulated f at 1e13 cm^-2: atoms 0.01074, molecules 0.02922
simulated f, partners far apart (w = 50 nm): 0.01061
simulated f at 2e14 cm^-2: atoms 0.8096, molecules 0.7641
  overlap p at w = 0.25 nm: 0.61062
  overlap p at w = 0.5 nm: 0.32214
  overlap p at w = 1.0 nm: 0.10890
  overlap p at w = 10.0 nm: 0.00122
partner delay, bond 0.11 nm along beam: 0.30 fs
N+ current 0.1 uA/cm^2: implant 16.0 s, mean wait per spot 104 s
  healing lifetime 16.02 s: atoms 7.997e-03, molecules 2.818e-02, gain 3.5
  healing lifetime 0.16 s: atoms 2.339e-04, molecules 2.459e-02, gain 105.2
bond across beam: p 0.3196, gain 2.74
unscreened Coulomb energy: 13.1 eV, separation at depth up to 0.31 nm
  then p 0.3023, gain 2.64
rough target: 50 atoms/nm^3, nuclear loss 140 eV/nm, displacement 15 eV
mean displaced atoms per nm of track: 3.73; share, one hit 0.049, two hits 0.097
chance eta that one hit does the work of two, if displacements were independent: 0.0368
  gain with this eta, if every double hit amorphized: 2.11; low-fluence limit 5.05
three hits needed: atoms 5.419e-04, molecules 2.870e-03, gain 5.30
wafer 0.05 cm, 0.4 J/(cm^3 K): heating without cooling 0.80 K
every check passed
```
